# Why Minority Traps Make Photoconductance Decay Outlast Recombination: a numerical check

```python
"""
Result under test: minority-carrier traps make photoconductance lifetimes
too long. In steady state the apparent lifetime is
    tau_app = tau_r * (1 + b*N_t/(dn + n1)),   n1 = N_t*tau_t/tau_g,
and at low injection the late decay time is the slow root of a quadratic.
Symbols (densities in cm^-3, times in microseconds):
  dn, nt  free and trapped excess electrons; holes dp = dn + nt
  tau_r   recombination lifetime of free electrons
  tau_t   capture time with all traps empty; tau_g release time
  N_t     trap density; N_A acceptor density; G generation rate
  b       hole mobility divided by the sum of both mobilities
  k_h     rate of hole capture by one filled trap (zero for a pure trap)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, quad

tau_r, tau_t, tau_g = 20.0, 10.0, 1.0e4
N_t, N_A = 1.0e14, 1.0e16
mu_n, mu_p = 1200.0, 400.0
b = mu_p / (mu_n + mu_p)
n1 = N_t * tau_t / tau_g
PAIR = (tau_t, tau_g)


def rates(t, y, G, capture, release, k_h):
    dn, nt = y
    net_capture = dn * (1 - nt / N_t) / capture - nt / release
    return [G - dn / tau_r - net_capture, net_capture - k_h * nt]


def evolve(y, duration, G=0.0, pair=PAIR, k_h=0.0):
    out = odeint(rates, y, [0.0, duration], args=(G, *pair, k_h),
                 tfirst=True, rtol=1e-10, atol=1e-6, mxstep=200000)
    return out[-1]


def steady(G, pair=PAIR, k_h=0.0):
    return evolve([0.0, 0.0], 1.0e6, G, pair, k_h)


def signal(y):
    """Density inferred from conductance when dn = dp is presumed."""
    return (mu_n * y[0] + mu_p * (y[0] + y[1])) / (mu_n + mu_p)


def decay_times(start, t, pair=PAIR):
    """State at t and log-slope times of signal, electrons and holes."""
    h = 0.01 * t
    before = evolve(start, t - h, pair=pair)
    middle = evolve(before, h, pair=pair)
    after = evolve(middle, h, pair=pair)
    slopes = [2 * h / np.log(f(before) / f(after))
              for f in (signal, lambda y: y[0], lambda y: y[0] + y[1])]
    return middle, slopes


def slow_and_fast(pair):
    total = 1 / tau_r + 1 / pair[0] + 1 / pair[1]
    product = 1 / (tau_r * pair[1])
    root = np.sqrt(total**2 - 4 * product)
    return (total + root) / (2 * product), 2 / (total + root)


def close(value, expected, tolerance):
    assert abs(value / expected - 1) < tolerance, (value, expected)


print(f"tau_r, tau_t, tau_g = {tau_r:g}, {tau_t:g}, {tau_g:g} us")
print(f"N_t = {N_t:.2e}, N_A = {N_A:.2e} cm^-3")
print(f"mobilities n, p = {mu_n:g}, {mu_p:g} cm^2/(V s); b = {b:.3f}")
print(f"n1 = {n1:.3e} cm^-3")

# Trap depth: detailed balance against a direct band integral.
T = 300.0
kT = const.k * T
Nc = 2 * (const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
depth = kT * np.log(Nc / n1)
fermi = -0.8 * const.e
integral = quad(lambda x: np.sqrt(x) / (np.exp(x - fermi / kT) + 1),
                0, 60, epsabs=0, epsrel=1e-10)[0]
n_dark = ((2 * const.m_e * kT / const.hbar**2)**1.5
          / (2 * np.pi**2) * integral * 1e-6)
filled = 1 / (1 + np.exp((-depth - fermi) / kT))
close(n_dark * (1 - filled) / filled, n1, 1e-6)
print(f"T = {T:g} K, N_c = {Nc:.3e} cm^-3")
print(f"trap depth = {depth / const.e:.3f} eV")

# Steady states reached by time integration from the dark.
print("steady: dn, nt, apparent dn (cm^-3), tau_app (us)")
crossover = b * N_t - n1
pl_errors = []
for dn_set in (1e9, 1e11, 1e12, 1e13, crossover, 1e14, 1e15):
    G = dn_set / tau_r
    y = steady(G)
    tau_app = signal(y) / G
    close(y[0], dn_set, 1e-6)
    close(y[1], N_t * dn_set / (dn_set + n1), 1e-6)
    close(tau_app, tau_r * (1 + b * N_t / (dn_set + n1)), 1e-6)
    if dn_set == crossover:
        close(tau_app, 2 * tau_r, 1e-6)
    # Density inferred from the np product when dn = dp is presumed.
    C = y[0] * (N_A + y[0] + y[1])
    dn_pl = 2 * C / (N_A + np.sqrt(N_A**2 + 4 * C))
    pl_errors.append(dn_pl / y[0] - 1)
    assert abs(pl_errors[-1]) < N_t / N_A
    print(f"  {y[0]:.3e} {y[1]:.3e} {signal(y):.3e} {tau_app:.2f}")
    if dn_set == 1e13:
        corrected = (signal(y) - b * N_t) / G
        close(corrected, tau_r * (1 - b * N_t * n1
                                  / (dn_set * (dn_set + n1))), 1e-5)
print(f"tau_app after subtraction at dn=1e13: {corrected:.2f} us")
print(f"density scale sqrt(b N_t n1) = {np.sqrt(b*N_t*n1):.2e} cm^-3")
print(f"largest luminescence error = {100 * max(pl_errors):.2f} %")

# Low-injection limit, initial slope and late slope.
G_low = 1e6 / tau_r
low = steady(G_low)
limit = signal(low) / G_low
close(limit, tau_r * (1 + b * tau_g / tau_t), 1e-4)
h = 0.01
initial = h / np.log(signal(low) / signal(evolve(low, h)))
close(initial, limit, 5e-3)
late, late_times = decay_times(low, 6e4)
slow, fast = slow_and_fast(PAIR)
for measured in late_times:
    close(measured, slow, 1e-3)
close(slow + fast, tau_r + tau_g * (1 + tau_r / tau_t), 1e-10)
print(f"low-injection steady tau_app = {limit:.1f} us")
print(f"  = {limit / 1000:.3f} ms, {limit / tau_r:.1f} times tau_r")
print(f"initial decay time = {initial:.0f} us")
print(f"late decay time, signal = {late_times[0]:.0f} us")
print(f"late decay time, electrons = {late_times[1]:.0f} us")
print(f"formula: slow {slow:.1f} us, fast {fast:.3f} us")
print(f"nt/dn: steady {low[1]/low[0]:.1f}, late {late[1]/late[0]:.1f}")

# Decay from high injection; the control has capture switched off.
high = steady(1e15 / tau_r)
control = decay_times([1e15, 0.0], 100.0, (1e30, tau_g))[1][0]
close(control, tau_r, 1e-3)
print(f"decay time without capture = {control:.2f} us")
print("decay: t (us), dn, nt (cm^-3), signal time (us)")
for t in (10.0, 100.0, 1e3, 1e4, 5e4, 1.5e5):
    y, (t_signal, _, t_holes) = decay_times(high, t)
    close(t_holes, tau_r * (1 + y[1] / y[0]), 2e-3)
    print(f"  {t:g} {y[0]:.3e} {y[1]:.3e} {t_signal:.1f}")
    if t >= 1e3:
        tail = tau_g * (1 + tau_r / tau_t * (1 - y[1] / N_t))
        # Neglected free-electron part is of relative size tau_r/(b tau_g).
        close(t_signal, tail, 3 * tau_r / (b * tau_g))
        print(f"    tail formula {tail:.1f} us")

# Individual electrons: random competition of recombination and capture.
rng = np.random.default_rng(7)
count = 400000
life, free = np.zeros(count), np.zeros(count)
alive = np.arange(count)
captures = 0
while alive.size:
    recombine = rng.exponential(tau_r, alive.size)
    capture = rng.exponential(tau_t, alive.size)
    step = np.minimum(recombine, capture)
    life[alive] += step
    free[alive] += step
    alive = alive[capture < recombine]
    captures += alive.size
    life[alive] += rng.exponential(tau_g, alive.size)
error = life.std() / np.sqrt(count)
assert abs(life.mean() - tau_r * (1 + tau_g / tau_t)) < 5 * error
assert abs(free.mean() - tau_r) < 5 * free.std() / np.sqrt(count)
close(captures / count, tau_r / tau_t, 0.02)
print(f"simulated electrons = {count}")
print(f"  mean captures {captures/count:.3f}, free {free.mean():.2f} us")
print(f"  mean life {life.mean():.0f} +- {error:.0f} us")

# Is slow release by itself decisive? Change both trap times.
print("trap times (us): steady tau_app, late decay time (us)")
for pair, t in (((0.01, 10.0), 6e4), ((1e6, 1e4), 2e3)):
    y = steady(G_low, pair)
    tau_app = signal(y) / G_low
    close(tau_app, tau_r * (1 + b * pair[1] / pair[0]), 1e-4)
    later, times = decay_times(y, t, pair)
    close(times[0], slow_and_fast(pair)[0], 2e-3)
    print(f"  {pair[0]:g}, {pair[1]:g}: {tau_app:.2f}, {times[0]:.0f}")
weak = signal(later) / signal(y)
assert weak < 0.01
print(f"  last case: signal left at {t:g} us = {100 * weak:.3f} %")

# Hole capture turns the trap into a recombination centre.
k_h = 10 / tau_g
y = steady(G_low, k_h=k_h)
ratio = y[1] / y[0]
close(ratio, (tau_g / tau_t) / (1 + k_h * tau_g), 1e-4)
true_life = y[0] / G_low
close(true_life, 1 / (1 / tau_r + k_h * ratio), 1e-6)
print(f"hole capture k_h*tau_g = {k_h * tau_g:g}: nt/dn = {ratio:.2f}")
print(f"  dn/G = {true_life:.2f} us, tau_app = {signal(y)/G_low:.1f} us")

print("tests ok")
```

Printed output:

```
tau_r, tau_t, tau_g = 20, 10, 10000 us
N_t = 1.00e+14, N_A = 1.00e+16 cm^-3
mobilities n, p = 1200, 400 cm^2/(V s); b = 0.250
n1 = 1.000e+11 cm^-3
T = 300 K, N_c = 2.509e+19 cm^-3
trap depth = 0.500 eV
steady: dn, nt, apparent dn (cm^-3), tau_app (us)
  1.000e+09 9.901e+11 2.485e+11 4970.50
  1.000e+11 5.000e+13 1.260e+13 2520.00
  1.000e+12 9.091e+13 2.373e+13 474.55
  1.000e+13 9.901e+13 3.475e+13 69.50
  2.490e+13 9.960e+13 4.980e+13 40.00
  1.000e+14 9.990e+13 1.250e+14 25.00
  1.000e+15 9.999e+13 1.025e+15 20.50
tau_app after subtraction at dn=1e13: 19.50 us
density scale sqrt(b N_t n1) = 1.58e+12 cm^-3
largest luminescence error = 0.99 %
low-injection steady tau_app = 5020.0 us
  = 5.020 ms, 251.0 times tau_r
initial decay time = 5023 us
late decay time, signal = 30013 us
late decay time, electrons = 30013 us
formula: slow 30013.3 us, fast 6.664 us
nt/dn: steady 1000.0, late 1499.7
decay time without capture = 20.00 us
decay: t (us), dn, nt (cm^-3), signal time (us)
  10 6.065e+14 9.998e+13 20.8
  100 6.856e+12 9.965e+13 94.2
  1000 1.583e+11 9.179e+13 11524.0
    tail formula 11642.5 us
  10000 5.351e+10 5.226e+13 19520.6
    tail formula 19548.4 us
  50000 7.476e+09 1.043e+13 27921.5
    tail formula 27913.8 us
  150000 2.329e+08 3.485e+11 29943.4
    tail formula 29930.3 us
simulated electrons = 400000
  mean captures 1.996, free 19.95 us
  mean life 20026 +- 45 us
trap times (us): steady tau_app, late decay time (us)
  0.01, 10: 5019.95, 20030
  1e+06, 10000: 20.05, 10000
  last case: signal left at 2000 us = 0.206 %
hole capture k_h*tau_g = 10: nt/dn = 90.91
  dn/G = 7.10 us, tau_app = 168.4 us
tests ok
```
